# Closed-form Lambda equation, densities and gradient of direct ring CCD

## The form fixed by symmetry

Let \(A\) and \(B\) be real symmetric matrices with the dimension of energy, labelled by particle-hole pairs \(\mu=(i,a)\) with \(i\) occupied and \(a\) virtual. The direct ring CCD amplitudes \(T=T^T\) solve

\[
R(T)\equiv B+AT+TA+TBT=0 ,\qquad E_c=\tfrac12\mathrm{Tr}(BT). \tag{1}
\]

The multiplier \(\Lambda=\Lambda^T\) is defined by making

\[
L=\tfrac12\mathrm{Tr}(BT)+\tfrac12\mathrm{Tr}(\Lambda R) \tag{2}
\]

stationary in \(T\). Three symmetries restrict it.

- Scaling \(A\) and \(B\) by a common factor changes neither \(T\) nor \(\Lambda\), so both are dimensionless.
- An orthogonal change of pair basis rotates all four matrices alike.
- The change \(B\to-B\) reverses \(T\) and \(\Lambda\) together.

Suppose that \(\Lambda\) depends on \(T\) alone, as an odd function \(f(T)\) covariant under rotations. Then \(f\) can be found from any \(A,B\) that produce the given \(T\), in particular from matrices diagonal in its eigenbasis. For one mode, (1) gives \(A=-B(1+t^2)/(2t)\), and stationarity of (2) gives \(B+2(A+Bt)\lambda=0\). Since

\[
A+Bt=\frac{B(-1-t^2+2t^2)}{2t}=-\frac{B(1-t^2)}{2t},
\qquad \lambda=\frac{t}{1-t^2},
\]

the candidate is \(\Lambda=T(1-T^2)^{-1}\). It remains to prove that it holds when \(A\), \(B\) and \(T\) do not commute.

## Theorem

**Assumptions.** \(A+B\) and \(A-B\) are positive definite, and \(T\) is the solution of (1) for which \(M=A+BT\) has positive eigenvalues.

**Statement.** All eigenvalues of \(T\) lie strictly between \(-1\) and \(1\), and

\[
\Lambda=T(1-T^2)^{-1},\qquad dE_c=\mathrm{Tr}(G\,dA)+\mathrm{Tr}(\Lambda\,dB),\qquad G=T^2(1-T^2)^{-1}. \tag{3}
\]

For direct RPA, \(A=D+K\) and \(B=K\), so that

\[
dE_c=\mathrm{Tr}(G\,dD)+\mathrm{Tr}(\Gamma\,dK),\qquad \Gamma=T(1-T)^{-1}. \tag{4}
\]

### Lemma 1: the physical branch

Diagonalize \((A-B)^{1/2}(A+B)(A-B)^{1/2}=U\Omega^2U^T\) with \(\Omega>0\), and set

\[
X+Y=(A-B)^{1/2}U\Omega^{-1/2},\qquad X-Y=(A-B)^{-1/2}U\Omega^{1/2}.
\]

Direct multiplication gives \((A+B)(X+Y)=(X-Y)\Omega\) and \((A-B)(X-Y)=(X+Y)\Omega\). Half their sum and half their difference are the RPA equations

\[
AX+BY=X\Omega,\qquad BX+AY=-Y\Omega. \tag{5}
\]

Also \((X+Y)^T(X-Y)=1\). Its symmetric part is \(X^TX-Y^TY=1\), and its antisymmetric part is \(X^TY=Y^TX\). The first makes \(X\) invertible, and the second makes \(T=YX^{-1}\) symmetric. From (5),

\[
M=(AX+BY)X^{-1}=X\Omega X^{-1},\qquad B+AT=-Y\Omega X^{-1}=-TM .
\]

The last equality is \(B+AT+TA+TBT=0\). The eigenvalues of \(M\) are the positive \(\Omega\), and its trace gives \(E_c=\frac12\mathrm{Tr}(\Omega-A)\). Inserting \(Y=TX\) in the normalization gives \(X^T(1-T^2)X=1\), hence

\[
(1-T^2)^{-1}=XX^T>0, \tag{6}
\]

which bounds the eigenvalues of \(T\).

The branch is unique. If \(T'\) is another such solution and \(\delta=T'-T\), then subtracting the two equations gives \((A+T'B)\delta+\delta(A+BT)=0\). Both coefficient matrices have positive spectra, so no two of their eigenvalues sum to zero, and \(\delta=0\).

### Lemma 2: the Lambda equation

Varying \(T\) in (2) and using the cyclic property of the trace gives

\[
\delta L=\tfrac12\mathrm{Tr}\,\delta T\,[B+A\Lambda+\Lambda A+BT\Lambda+\Lambda TB].
\]

The bracket is symmetric, so it must vanish:

\[
M\Lambda+\Lambda M^T+B=0. \tag{7}
\]

This linear equation has one solution, again because the eigenvalues of \(M\) are positive.

### Proof of the closed form

Multiply the left side of (7) by \(1-T^2\) on both sides, with the candidate inserted. The three terms are

\[
\begin{aligned}
(1-T^2)MT&=AT+BT^2-T^2AT-T^2BT^2,\\
TM^T(1-T^2)&=TA+T^2B-TAT^2-T^2BT^2,\\
(1-T^2)B(1-T^2)&=B-T^2B-BT^2+T^2BT^2 .
\end{aligned}
\]

The terms \(BT^2\) and \(T^2B\) cancel. Adding and subtracting \(TBT\) in the remainder gives

\[
B+AT+TA-T^2AT-TAT^2-T^2BT^2=R-TRT. \tag{8}
\]

No commutation was used. At the solution \(R=0\), and \(1-T^2\) is invertible by (6), so the candidate solves (7). By uniqueness it is \(\Lambda\).

### Proof of the densities

Since \(L\) is stationary in \(T\) and \(\Lambda\), only explicit changes of \(A\) and \(B\) contribute to \(dE_c\). Because \(T\) and \(\Lambda\) commute, the change of \(A\) gives

\[
\tfrac12\mathrm{Tr}\,\Lambda(dA\,T+T\,dA)=\mathrm{Tr}(T\Lambda\,dA),
\]

so \(G=T\Lambda\). The change of \(B\) has the coefficient \(\frac12(T+\Lambda+T\Lambda T)\). Here

\[
T+T\Lambda T=T[(1-T^2)+T^2](1-T^2)^{-1}=\Lambda ,
\]

so the coefficient is \(\Lambda\). For direct RPA, \(dK\) enters through both \(A\) and \(B\), and

\[
\Gamma=G+\Lambda=T(1+T)(1-T^2)^{-1}=T(1-T)^{-1}. \qquad\blacksquare
\]

Because \(L\) is linear in \(A\) and \(B\), its value at the solution is also

\[
E_c=\mathrm{Tr}(GA)+\mathrm{Tr}(\Lambda B)=\mathrm{Tr}(GD)+\mathrm{Tr}(\Gamma K), \tag{9}
\]

where the second form is for direct RPA. From (6), \(\Lambda=YX^T\) and \(G=YY^T\), so \(G\) has no negative eigenvalue.

## Remark: what the multiplier means

Consider bosons with \([b_\mu,b_\nu^\dagger]=\delta_{\mu\nu}\) and

\[
H=\sum A_{\mu\nu}b_\mu^\dagger b_\nu+\tfrac12\sum B_{\mu\nu}(b_\mu^\dagger b_\nu^\dagger+b_\mu b_\nu).
\]

On \(|\psi\rangle=\exp(\frac12\sum T_{\mu\nu}b_\mu^\dagger b_\nu^\dagger)|0\rangle\), one has \(b_\mu|\psi\rangle=\sum_\nu T_{\mu\nu}b_\nu^\dagger|\psi\rangle\). Therefore

\[
H|\psi\rangle=\Big[\tfrac12\mathrm{Tr}(BT)+\tfrac12\sum R_{\mu\nu}b_\mu^\dagger b_\nu^\dagger\Big]|\psi\rangle ,
\]

and \(R=0\) makes \(|\psi\rangle\) an eigenstate. The operators \(\beta=X^Tb-Y^Tb^\dagger\) annihilate it, because \(X^TT=Y^T\). By (5), \([\beta,H]=\Omega\beta\) with \(\Omega>0\), so it is the ground state. The Hellmann–Feynman theorem then identifies \(G_{\mu\nu}=\langle b_\mu^\dagger b_\nu\rangle\) and \(\Lambda_{\mu\nu}=\langle b_\mu b_\nu\rangle\), with a normalized state.

These are expectation values in the boson model. For electrons, \(G\) and \(\Gamma\) are energy-derivative densities. They need not come from an antisymmetric wavefunction.

A two-mode case shows the arithmetic. In a model energy unit, let \(A_{11}=1\), \(A_{12}=0.2\), \(A_{22}=1.5\), and \(B_{11}=0.4\), \(B_{12}=0.1\), \(B_{22}=0.3\). The solution has \(T_{11}=-0.205384\) and \(T_{12}=-0.017259\), while \(\Lambda_{11}=-0.214598\) and \(\Lambda_{12}=-0.018572\). Thus

\[
G_{11}=T_{11}\Lambda_{11}+T_{12}\Lambda_{12}\approx0.04407+0.00032\approx0.0444 .
\]

Diagonalization in a truncated number basis gives the same \(\langle b_1^\dagger b_1\rangle\). Equation (9) gives \(E_c\approx0.06191-0.11953=-0.0576\), in agreement with the ground-state energy.

## Corollary: the Green's function form

For direct RPA with \(D\) and \(D+2K\) positive definite,

\[
1+2\Gamma=\frac{1+T}{1-T}=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,2\big[\omega^2D^{-1}+D+2K\big]^{-1}. \tag{10}
\]

**Proof.** Put \(Z=X+Y=(1+T)X\). Equation (6) gives \(ZZ^T=(1+T)(1-T)^{-1}\). Normalization gives \(X-Y=Z^{-T}\), where \(Z^{-T}\) is the inverse transpose. The equations of Lemma 1 become

\[
D^{-1}=Z^{-T}\Omega^{-1}Z^{-1},\qquad D+2K=Z^{-T}\Omega Z^{-1}.
\]

The integrand is therefore \(Z\,[2\Omega/(\omega^2+\Omega^2)]\,Z^T\), and the frequency integral of each factor in brackets is one. \(\blacksquare\)

The integrand is \(-\chi(i\omega)\), where \(\chi^{-1}=\chi_0^{-1}-K\) and \(\chi_0=-2D(\omega^2+D^2)^{-1}\). Thus \(\Gamma\) is half the change of the equal-time density fluctuations caused by the ring interaction. If \(K\) has no negative eigenvalue, (10) lies below its \(K=0\) value, so the eigenvalues of \(\Gamma\) lie between \(-\frac12\) and zero, and those of \(T\) are not positive.

**Two limits.** For weak coupling with diagonal \(D\), \(T_{\mu\nu}\approx-K_{\mu\nu}/(D_\mu+D_\nu)\). The multiplier differs from \(T\) first at third order, \(\Lambda-T\approx T^3\), while \(\Gamma-T\approx T^2\).

For one mode with fixed \(K>0\) and \(D\to0\), \(\Omega=\sqrt{D(D+2K)}\to0\) and \(t=(\Omega-D-K)/K\to-1\). Then \(\Gamma\to-\frac12\), but

\[
G=\frac12\left(\frac{D+K}{\Omega}-1\right)\sim\frac12\sqrt{\frac{K}{2D}}
\]

diverges. Closing the gap violates the assumptions, and the divergent population shows that the boson picture does not enforce the exclusion principle.

## Proposition: relaxed density and nuclear gradient

Take a real, closed-shell restricted Hartree–Fock reference. Spin-conserving pairs form a singlet and a triplet combination. The direct integral couples only the singlet, with \(K_{ia,jb}=2(ia|jb)\) over spatial orbitals. With Fock matrix \(f\),

\[
D_{ia,jb}=f_{ab}\delta_{ij}-f_{ij}\delta_{ab}.
\]

Inserting this in \(\mathrm{Tr}(GD)\) defines the unrelaxed, spin-summed density changes

\[
\gamma_{ab}=\sum_iG_{ia,ib},\qquad \gamma_{ij}=-\sum_aG_{ia,ja}. \tag{11}
\]

Their total trace is zero, so the electron number is conserved; \(\mathrm{Tr}\,G\) electrons are promoted.

The orbitals also depend on geometry. Let \(C\) hold their coefficients and \(S\) the overlap matrix. We add the constraints \(f_{ai}=0\) and \(C^TSC=1\):

\[
\mathcal L=E_{HF}+L+\sum_{ai}z_{ai}f_{ai}-\mathrm{Tr}\,W(C^TSC-1).
\]

Let \(d\) contain \(\gamma\) in its diagonal blocks and \(d_{ai}=d_{ia}=z_{ai}/2\). Define \(P_0=2C_oC_o^T\), \(P_1=CdC^T\), and

\[
g(P)_{\mu\nu}=\sum_{\lambda\sigma}P_{\lambda\sigma}\big[(\mu\nu|\lambda\sigma)-\tfrac12(\mu\lambda|\nu\sigma)\big],\qquad f=h+g(P_0),
\]

where Greek indices now label basis functions.

**Orbital stationarity.** Vary \(C\) by \(\delta C=CU\), and let \(Q_{pq}\) be the derivative of \(\mathcal L\) without its \(W\) term with respect to \(U_{pq}\). The contributions are:

- \(E_{HF}\) gives \(4f_{pi}\) in occupied columns.
- The outer orbitals in \(\mathrm{Tr}(df)\) give \(2(fd)_{pq}\).
- The orbitals inside \(g(P_0)\) give \(4g(P_1)_{pi}\), since \(\mathrm{Tr}\,P_1g(\delta P_0)=\mathrm{Tr}\,\delta P_0\,g(P_1)\).
- The term \(2\sum\Gamma_{ia,jb}(ia|jb)\) gives \(J_{pi}=4\sum_{ajb}\Gamma_{ia,jb}(pa|jb)\) and \(J_{pa}=4\sum_{ijb}\Gamma_{ia,jb}(ip|jb)\). One factor of two comes from the prefactor, the other from the two equivalent pairs.

The \(W\) term varies by \(-\mathrm{Tr}\,W(U+U^T)=-2\sum W_{pq}U_{pq}\). Hence \(W=Q/2\), which requires \(Q=Q^T\).

Within the occupied or virtual block this symmetry is automatic. A rotation there can be undone by rotating \(T\) and \(\Lambda\), in which \(L\) is stationary; \(E_{HF}\) is invariant, and the vanishing block \(f_{ai}\) stays zero. In canonical orbitals with energies \(\varepsilon_p\), the mixed block gives the Z-vector equation

\[
(\varepsilon_a-\varepsilon_i)z_{ai}+\sum_{bj}[4(ai|bj)-(ab|ij)-(aj|ib)]z_{bj}=-(Q^0_{ai}-Q^0_{ia}), \tag{12}
\]

where \(Q^0\) is \(Q\) at \(z=0\). The first term is \(2(\varepsilon_a-\varepsilon_i)z_{ai}/2\); the bracket is the \(z\) part of \(4g(P_1)_{ai}\). This step fails if the orbital Hessian on the left is singular.

**Gradient.** All variables are now stationary. A superscript \(x\) denotes a derivative of basis-function integrals at fixed \(C\), so

\[
\begin{aligned}
E^x={}&\mathrm{Tr}[(P_0+P_1)h^x]+\mathrm{Tr}[(\tfrac12P_0+P_1)g^x(P_0)]\\
&+2\sum\Gamma_{ia,jb}(ia|jb)^x-\mathrm{Tr}(CWC^TS^x)+V_{nn}^x, 
\end{aligned}\tag{13}
\]

where \(V_{nn}\) is the nuclear repulsion. The factor \(\frac12\) belongs to the Hartree–Fock two-electron energy; \(P_1\) multiplies the full Fock matrix. No derivative of \(T\), \(\Lambda\) or \(C\) remains. \(\blacksquare\)

For a one-electron perturbation \(\eta q\) with a fixed basis, (13) reduces to \(dE/d\eta=\mathrm{Tr}[(P_0+P_1)q]\). This makes \(P_0+P_1\) the relaxed density for static properties.

## Example: F2 at 2.70 bohr

The calculation uses all electrons and the cc-pVDZ basis, with 9 occupied and 19 virtual orbitals, hence 171 pairs. It omits exchange in the RPA kernel, correlation beyond direct rings, basis-set completeness and relativity. The orbital Hessian in (12) is positive definite here, with lowest eigenvalue 0.195 hartree. The restricted reference is, however, unstable toward spin-unrestricted solutions (lowest triplet eigenvalue \(-0.118\) hartree), so all results refer to the restricted state. The numerical output gives the full set of values.

The lowest eigenvalue of \(T\) is \(t=-0.2362\). The closed forms give

\[
\frac{t}{1-t^2}=\frac{-0.2362}{0.9442}=-0.2502,\qquad
\frac{t}{1-t}=\frac{-0.2362}{1.2362}=-0.1911,
\]

which are the lowest eigenvalues of \(\Lambda\) and \(\Gamma\). The full matrices agree with a direct solution of (7) and with the integral (10), to rounding error. The energy split is

\[
E_c=0.3316-0.7631=-0.4315\ \text{hartree}.
\]

The positive term is the orbital-energy cost of promoting 0.138 electrons. The negative term is the gain from correlated density fluctuations. The lowest virtual orbital receives 0.049 electrons, about 35% of the promoted population. Shifting its orbital energy by finite steps at fixed \(K\) reproduces this number. These values are far from the basis limit: cc-pVTZ gives \(E_c=-0.629\) hartree, 0.165 promoted electrons and a share of 29%, and aug-cc-pVTZ gives \(-0.650\) hartree, 0.173 electrons and 20%. The eigenvalues of the unrelaxed density stay between 0 and 2 here, though the one-mode limit shows that the theory does not guarantee it.

Orbital relaxation matters more for the quadrupole moment than the change (11). With the origin at the bond centre and the electronic operator \(z^2-(x^2+y^2)/2\), the moment is 0.501 \(e\,\mathrm{bohr}^2\) in Hartree–Fock, 0.506 with the unrelaxed density, and 0.586 after relaxation. A finite-field derivative of the total energy agrees with the last value. The moments are not converged in the basis: the three values become 0.577, 0.583 and 0.670 in cc-pVTZ, 0.709, 0.716 and 0.812 in aug-cc-pVDZ, and 0.568, 0.580 and 0.693 in aug-cc-pVTZ. Relaxation remains the larger correction in each of these bases.

The gradient also needs orbital relaxation. Its value without \(z\) depends on how the displaced orbitals are kept orthonormal. With \(z=0\) and \(W=(Q+Q^T)/4\), the orbitals follow the nuclei through symmetric orthonormalization, \(U=-\frac12C^TS^xC\), and the slope is \(-0.0027\) hartree/bohr. Solving (12) adds \(0.0263\), giving

\[
\frac{dE}{dR}=-0.0027+0.0263=0.0236\ \text{hartree/bohr}.
\]

The finite-difference slope is also 0.0236, and the two are tested to agree within \(10^{-6}\) hartree/bohr. A positive slope means that the energy falls as the bond shortens. The zero of the analytic gradient lies at 2.633 bohr (1.393 Å), compared with 2.547 bohr (1.348 Å) for Hartree–Fock. In cc-pVDZ, ring correlation thus lengthens the bond by 0.086 bohr. In cc-pVTZ the two distances are 2.580 and 2.512 bohr, a lengthening of 0.069 bohr, and the slope at 2.70 bohr is 0.045 hartree/bohr.

## Computed values

```
Two-boson model (model energy unit)
A [11, 12, 22]: 1.000000, 0.200000, 1.500000
B [11, 12, 22]: 0.400000, 0.100000, 0.300000
T [11, 12, 22]: -0.205384, -0.017259, -0.098829
Lambda [11, 12, 22]: -0.214598, -0.018572, -0.099932
G [11, 12, 22]: 0.044395, 0.005539, 0.010197
<bb> from diagonalization [11, 12, 22]: -0.214598, -0.018572, -0.099932
<b+b> from diagonalization [11, 12, 22]: 0.044395, 0.005539, 0.010197
Energy from T: -0.05762700 model units
Energy from diagonalization: -0.05762700 model units
F2, RHF + direct RPA, cc-pvdz, all electrons
Distance: 2.70 bohr
Basis functions, occupied, virtual, pairs: 28, 9, 19, 171
HF energy: -198.683894 hartree
RPA correlation energy: -0.431488 hartree
Total energy: -199.115382 hartree
Tr(G D): 0.331614 hartree
Tr(Gamma K): -0.763102 hartree
Lowest orbital gap: 0.748978 hartree
Lowest singlet RPA energy: 0.800169 hartree
Lowest eigenvalue of T: -0.236198
Lowest eigenvalue of Lambda: -0.250154
Lowest eigenvalue of Gamma: -0.191068
Largest |Lambda closed - linear solve|: 7.8e-16
Largest |Gamma closed - frequency integral|: 3.4e-15
Promoted electrons Tr G: 0.137985
HOMO population change: -0.018162
HOMO change, finite difference: -0.018162
LUMO population change: 0.048780
LUMO change, finite difference: 0.048780
Smallest natural occupation: 0.000633
Largest natural occupation: 1.999937
Quadrupole, HF: 0.50096 e bohr^2
Quadrupole, RPA unrelaxed: 0.50620 e bohr^2
Quadrupole, RPA relaxed: 0.58576 e bohr^2
Quadrupole, RPA finite field: 0.58576 e bohr^2
dE/dR, HF: 0.0608713 hartree/bohr
dE/dR, RPA without z: -0.0026650 hartree/bohr
dE/dR, RPA analytic: 0.0236158 hartree/bohr
dE/dR, RPA finite difference: 0.0236158 hartree/bohr
Largest |Q - Q^T| without z: 1.4e-01 hartree
Largest |Q - Q^T| with z: 6.2e-15 hartree
HF bond length: 2.5467 bohr
RPA bond length: 2.6325 bohr
HF bond length: 1.3476 angstrom
RPA bond length: 1.3931 angstrom
```
